# The Exact Nonadditive Kinetic Potential for One-Orbital Densities: verification in Python

```python
"""Exact nonadditive kinetic potential (hartree atomic units).

Result under test, up to a constant:
    v_nad = d T_nad / d n_A = v_s[n_A] - v_s[n],   n = n_A + n_B,
    T_nad = T_s[n] - T_s[n_A] - T_s[n_B]   (spin-compensated T_s).
Symbols: u[n] = (laplacian sqrt n)/(2 sqrt n),  w = n_A/n.
One electron in each part (n is one-orbital):
    v_nad = (1-w)(u_A-u_B) - w(1-w)|grad ln(n_A/n_B)|^2 / 8.
Two electrons in each part (n has two orbitals, sqrt(n/2) times cos(theta)
and sin(theta), with energy gap D):
    v_nad = u[n_A] - u[n] + v_P,  v_P = |grad theta|^2/2 + D cos^2(theta).
"""
import numpy as np
import mpmath as mp
from scipy.linalg import eigh_tridiagonal
from scipy.constants import physical_constants

HARTREE_EV = physical_constants["Hartree energy in eV"][0]

# ---------- two hydrogen 1s densities, A at z=-R/2 and B at z=+R/2 ----------
R = 2.0


def share_A(ra, rb):
    return 1.0 / (1.0 + np.exp(2.0 * (ra - rb)))


def vnad_closed(ra, rb):
    w = share_A(ra, rb)
    cos_gamma = (ra**2 + rb**2 - R**2) / (2.0 * ra * rb)
    return (1 - w) * (1 / rb - 1 / ra) - w * (1 - w) * (1 - cos_gamma)


def distances(x, z):
    return np.hypot(x, z + R / 2), np.hypot(x, z - R / 2)


# Definition by high-precision differentiation of the square roots.
mp.mp.dps = 30


def mp_density_A(x, y, z):
    return mp.exp(-2 * mp.sqrt(x**2 + y**2 + (z + 1) ** 2)) / mp.pi


def mp_density_sum(x, y, z):
    return (mp_density_A(x, y, z)
            + mp.exp(-2 * mp.sqrt(x**2 + y**2 + (z - 1) ** 2)) / mp.pi)


def u_by_differentiation(density, x, y, z):
    def root(a, b, c):
        return mp.sqrt(density(a, b, c))
    lap = (mp.diff(lambda t: root(t, y, z), x, 2)
           + mp.diff(lambda t: root(x, t, z), y, 2)
           + mp.diff(lambda t: root(x, y, t), z, 2))
    return lap / (2 * root(x, y, z))


def vnad_definition(x, z):
    x, y, z = mp.mpf(x), mp.mpf(0), mp.mpf(z)
    return float(u_by_differentiation(mp_density_A, x, y, z)
                 - u_by_differentiation(mp_density_sum, x, y, z))


sample_points = [(0.0, -2.0), (0.0, -0.5), (0.0, 0.0), (0.0, 0.5),
                 (0.0, 0.9), (0.0, 1.1), (0.0, 2.0), (1.0, 0.0), (1.0, 1.0)]
point_error = 0.0
for px, pz in sample_points:
    point_error = max(point_error,
                      abs(vnad_definition(px, pz)
                          - vnad_closed(*distances(px, pz))))
assert point_error < 1e-10

# Strength of the repulsive 1/r_B singularity at nucleus B.
w_at_B = share_A(R, 0.0)
tiny = 1e-6
cusp_strength = tiny * vnad_definition(tiny, 1.0)
assert abs(cusp_strength - (1 - w_at_B)) < 1e-4

# Quadrature in prolate spheroidal coordinates.
gx, gw = np.polynomial.legendre.leggauss(160)
ex, ew = np.polynomial.legendre.leggauss(60)
xi, eta = np.meshgrid(11.0 + 10.0 * gx, ex, indexing="ij")
volume = (2 * np.pi * (R / 2) ** 3 * (xi**2 - eta**2)
          * np.outer(10.0 * gw, ew))
ra, rb = R * (xi + eta) / 2, R * (xi - eta) / 2
rho = R / 2 * np.sqrt((xi**2 - 1) * (1 - eta**2))
zz = R * xi * eta / 2

# Each field is an array (value, rho-gradient, z-gradient).
nA = np.exp(-2 * ra) / np.pi
nB = np.exp(-2 * rb) / np.pi
field_A = np.array([nA, -2 * nA * rho / ra, -2 * nA * (zz + R / 2) / ra])
field_B = np.array([nB, -2 * nB * rho / rb, -2 * nB * (zz - R / 2) / rb])
gauss = np.exp(-(rho**2 + (zz - 0.3) ** 2)) / np.pi**1.5
field_G = np.array([gauss, -2 * rho * gauss, -2 * (zz - 0.3) * gauss])
probe = field_G - field_A
assert abs(np.sum(volume * nA) - 1) < 1e-9
assert abs(np.sum(volume * probe[0])) < 1e-9


def one_orbital_T(field):
    return np.sum(volume * (field[1]**2 + field[2]**2) / field[0]) / 8


T_sum = one_orbital_T(field_A + field_B)
T_A = one_orbital_T(field_A)
T_nad_H = T_sum - T_A - one_orbital_T(field_B)
log_slope_sq = ((field_A[1] / nA - field_B[1] / nB) ** 2
                + (field_A[2] / nA - field_B[2] / nB) ** 2)
T_nad_formula = -np.sum(volume * nA * nB / (nA + nB) * log_slope_sq) / 8
assert abs(T_A - 0.5) < 1e-8
assert abs(T_nad_H - T_nad_formula) < 1e-8 and T_nad_H < 0

step = 1e-4


def T_nad_shifted(e):
    changed = field_A + e * probe
    return one_orbital_T(changed + field_B) - one_orbital_T(changed)


slope_H = (T_nad_shifted(step) - T_nad_shifted(-step)) / (2 * step)
integral_H = np.sum(volume * vnad_closed(ra, rb) * probe[0])
assert abs(slope_H - integral_H) < 1e-5 and abs(slope_H) > 1e-3


# ---------- one-orbital sum of unequal Gaussians: does v_s return n? --------
def lowest_states(grid, potential, count):
    d = grid[1] - grid[0]
    e, c = eigh_tridiagonal(1 / d**2 + potential,
                            np.full(len(grid) - 1, -0.5 / d**2),
                            select="i", select_range=(0, count - 1))
    return e, c / np.sqrt(d)


g = np.linspace(-8, 8, 1601)
a, b = 1.0, 1.5
gA = np.sqrt(a / np.pi) * np.exp(-a * (g + 1) ** 2)
gB = np.sqrt(b / np.pi) * np.exp(-b * (g - 1) ** 2)
wg = gA / (gA + gB)
uA_g = (a**2 * (g + 1) ** 2 - a) / 2
uB_g = (b**2 * (g - 1) ** 2 - b) / 2
v_sum = (wg * uA_g + (1 - wg) * uB_g
         + wg * (1 - wg) * (2 * b * (g - 1) - 2 * a * (g + 1)) ** 2 / 8)
e_g, c_g = lowest_states(g, v_sum, 1)
gauss_error = np.max(np.abs(2 * c_g[:, 0] ** 2 - gA - gB))
assert gauss_error < 1e-3 and abs(e_g[0]) < 1e-3

# ---------- two electrons in each part: harmonic well, omega = 1 ------------
xh = np.linspace(-5, 5, 1601)          # grid points and link midpoints
x = xh[::2]
h = x[1] - x[0]
n_half = 2 / np.sqrt(np.pi) * np.exp(-xh**2) * (1 + 2 * xh**2)
nA_half = n_half * (1 + np.tanh(xh)) / 2
nB_half = n_half * (1 - np.tanh(xh)) / 2


def weizsaecker(density_half):
    return np.sum(np.diff(np.sqrt(density_half[::2])) ** 2) / (2 * h)


def constrained_search(density_half, theta, gap):
    """Stationary kinetic energy of two orthonormal doubly occupied orbitals
    with the given density; no potential enters. gap is the multiplier."""
    q = density_half[::2] * h / 2
    k = density_half[1::2] / (2 * h)
    K = (np.diag(np.append(k, 0) + np.insert(k, 0, 0))
         - np.diag(k, 1) - np.diag(k, -1))
    m = len(q)
    size = 1.0
    for _ in range(20):
        s2, c2 = np.sin(2 * theta), np.cos(2 * theta)
        J = np.zeros((m + 1, m + 1))
        J[:m, :m] = (K - np.diag(2 * gap * q * c2)) / q[:, None]
        J[:m, m] = -s2
        J[m, :m] = -2 * q * s2
        F = np.append((K @ theta) / q - gap * s2, np.sum(q * c2))
        change = np.linalg.solve(J, -F)
        theta = theta + change[:m]
        gap = gap + change[m]
        size = np.sqrt(np.sum(q * change[:m] ** 2)) + abs(change[m])
        if size < 1e-9:
            break
    assert size < 1e-9
    T_angle = np.sum(k * np.diff(theta) ** 2)
    return weizsaecker(density_half) + T_angle, theta, gap


def u_one_dim(L1, L2):
    """u[n] from the first and second derivatives of ln n."""
    return L2 / 4 + L1**2 / 8


def well_potentials(p):
    """u[n_A], u[n] and v_P of the four-electron well."""
    t = np.tanh(p)
    L1 = -2 * p + 4 * p / (1 + 2 * p**2)
    L2 = -2 + 4 * (1 - 2 * p**2) / (1 + 2 * p**2) ** 2
    u_A = u_one_dim(L1 + 1 - t, L2 - (1 - t**2))
    pauli = 1 / (1 + 2 * p**2) ** 2 + 1 / (1 + 2 * p**2)
    return u_A, u_one_dim(L1, L2), pauli


theta_start = np.arctan(np.sqrt(2) * x)
T_well, theta_well, gap_well = constrained_search(n_half, theta_start, 1.0)
assert abs(T_well - 2.0) < 1e-3 and abs(gap_well - 1.0) < 1e-3
uA_x, un_x, vP_x = well_potentials(x)
assert np.max(np.abs(un_x - vP_x + 1.5 - x**2 / 2)) < 1e-10

# Functional derivative from the constrained search against the potential.
bump = np.exp(-(xh - 0.5) ** 2)
bump = bump - np.sum((nA_half * bump)[::2]) / np.sum(nA_half[::2])
probe_half = nA_half * bump
eps = 0.01
T_plus = constrained_search(n_half + eps * probe_half, theta_well, gap_well)[0]
T_minus = constrained_search(n_half - eps * probe_half, theta_well, gap_well)[0]
slope_well = (T_plus - T_minus
              - weizsaecker(nA_half + eps * probe_half)
              + weizsaecker(nA_half - eps * probe_half)) / (2 * eps)
probe_x = probe_half[::2]
integral_well = h * np.sum((uA_x - x**2 / 2) * probe_x)
integral_no_pauli = h * np.sum((uA_x - un_x) * probe_x)
assert abs(slope_well - integral_well) < 1e-3
assert abs(slope_well - integral_no_pauli) > 0.02

# Inversion of a density whose potential is not known beforehand.
theta_t, gap_t = theta_well, gap_well
for skew in (0.1, 0.2, 0.3):
    target_half = n_half * (1 + skew * np.tanh(xh))
    _, theta_t, gap_t = constrained_search(target_half, theta_t, gap_t)
target = target_half[::2]
root_t = np.sqrt(target)
u_t = np.empty_like(x)
u_t[1:-1] = (root_t[2:] - 2 * root_t[1:-1] + root_t[:-2]) / (
    2 * h**2 * root_t[1:-1])
u_t[0], u_t[-1] = u_t[1], u_t[-2]
v_t = u_t - np.gradient(theta_t, h) ** 2 / 2 - gap_t * np.cos(theta_t) ** 2
e_t, c_t = lowest_states(x, v_t, 2)
inversion_error = np.max(np.abs(2 * np.sum(c_t**2, axis=1) - target))
assert inversion_error < 2e-3
assert abs(e_t[1] - e_t[0] - gap_t) < 2e-3

T_nad_well = T_well - weizsaecker(nA_half) - weizsaecker(nB_half)
T_one_orbital_part = (weizsaecker(n_half) - weizsaecker(nA_half)
                      - weizsaecker(nB_half))

# ---------------------------------- output ----------------------------------
print("TWO HYDROGEN 1s DENSITIES, one electron each")
print(f"separation R = {R:.1f} bohr; A at z = {-R/2:.1f}, B at z = {R/2:.1f}")
print("x (bohr)  z (bohr)  w = n_A/n  v_nad (hartree)")
for px, pz in sample_points:
    da, db = distances(px, pz)
    print(f"{px:7.1f} {pz:9.1f} {share_A(da, db):10.5f}"
          f" {vnad_closed(da, db):13.5f}")
v_mid = vnad_closed(R / 2, R / 2)
print(f"v_nad at midpoint = {v_mid:.5f} hartree = {v_mid*HARTREE_EV:.3f} eV")
print(f"w at nucleus B (uncancelled fraction) = {w_at_B:.5f}")
print(f"r_B * v_nad close to B, by differentiation = {cusp_strength:.5f}")
print(f"T_s[n_A] = {T_A:.5f} hartree")
print(f"T_s[n_A+n_B] = {T_sum:.5f} hartree")
print(f"T_nad = {T_nad_H:.5f} hartree = {T_nad_H*HARTREE_EV:.3f} eV")
print(f"slope of T_nad along probe = {slope_H:.6f} hartree")
print(f"integral of v_nad * probe  = {integral_H:.6f} hartree")
print(f"largest pointwise deviation = {point_error:.1e} hartree")
print(f"Gaussian pair: density error = {gauss_error:.1e} per bohr")
print("HARMONIC WELL, omega = 1 hartree, two electrons in each part")
print("x (bohr)  u[n_A]-u[n]   v_P    v_nad   (hartree)")
for p in (-2.0, -1.0, -0.5, 0.0, 0.5, 1.0, 2.0):
    uA_p, un_p, vP_p = well_potentials(p)
    print(f"{p:6.1f} {uA_p-un_p:12.4f} {vP_p:9.4f} {uA_p-un_p+vP_p:9.4f}")
print(f"T_s[n] from constrained search = {T_well:.4f} hartree")
print(f"orbital gap from the search = {gap_well:.4f} hartree")
print(f"T_nad = {T_nad_well:.4f} hartree = {T_nad_well*HARTREE_EV:.2f} eV")
print(f"one-orbital part of T_nad = {T_one_orbital_part:.4f} hartree")
print(f"slope of T_nad along probe = {slope_well:.4f} hartree")
print(f"integral of v_nad * probe  = {integral_well:.4f} hartree")
print(f"same integral without v_P  = {integral_no_pauli:.4f} hartree")
print(f"skewed density (skew {skew:.1f}): gap = {gap_t:.4f} hartree")
print(f"skewed density: inversion error = {inversion_error:.1e} per bohr")
print("verified")
```

Printed output:

```
TWO HYDROGEN 1s DENSITIES, one electron each
separation R = 2.0 bohr; A at z = -1.0, B at z = 1.0
x (bohr)  z (bohr)  w = n_A/n  v_nad (hartree)
    0.0      -2.0    0.98201      -0.01199
    0.0      -0.5    0.88080      -0.36892
    0.0       0.0    0.50000      -0.50000
    0.0       0.5    0.11920       0.96441
    0.0       0.9    0.02660       9.16993
    0.0       1.1    0.01799       9.35251
    0.0       2.0    0.01799       0.65468
    1.0       0.0    0.50000      -0.25000
    1.0       1.0    0.07783       0.47008
v_nad at midpoint = -0.50000 hartree = -13.606 eV
w at nucleus B (uncancelled fraction) = 0.01799
r_B * v_nad close to B, by differentiation = 0.98201
T_s[n_A] = 0.50000 hartree
T_s[n_A+n_B] = 0.86369 hartree
T_nad = -0.13631 hartree = -3.709 eV
slope of T_nad along probe = 0.265648 hartree
integral of v_nad * probe  = 0.265647 hartree
largest pointwise deviation = 1.8e-15 hartree
Gaussian pair: density error = 1.8e-05 per bohr
HARMONIC WELL, omega = 1 hartree, two electrons in each part
x (bohr)  u[n_A]-u[n]   v_P    v_nad   (hartree)
  -2.0       1.9921    0.1235    2.1155
  -1.0       0.5765    0.4444    1.0210
  -0.5      -0.0512    1.1111    1.0599
   0.0      -0.1250    2.0000    1.8750
   0.5      -0.1156    1.1111    0.9955
   1.0      -0.1376    0.4444    0.3068
   2.0      -0.0455    0.1235    0.0780
T_s[n] from constrained search = 2.0000 hartree
orbital gap from the search = 1.0000 hartree
T_nad = 1.0293 hartree = 28.01 eV
one-orbital part of T_nad = -0.2820 hartree
slope of T_nad along probe = 0.1107 hartree
integral of v_nad * probe  = 0.1107 hartree
same integral without v_P  = -0.0575 hartree
skewed density (skew 0.3): gap = 1.4167 hartree
skewed density: inversion error = 3.1e-05 per bohr
verified
```
